# Field-Induced Stabilization of Polar Hafnia and Its First Correction

## 1. A film of rigid dipoles

Two metal plates of area \(A\) are held a distance \(t\) apart at a fixed voltage \(V\). Between them lies a film that can take two forms. In the nonpolar form it has no polarization. In the polar form it has a polarization \(P\) pointing from the positive plate to the negative one. Suppose for the moment that the field induces no further polarization, and that both forms fill the gap. The macroscopic field is then the same in both:
\[
E=\frac{V}{t}.
\]

The charge on the positive plate is not the same. Gauss's law gives it as \(A(\varepsilon_0E+p)\), where \(p\) is the polarization of the film. The polar film presents a bound charge \(-P\) per area to the positive plate, and the plate must take up an additional \(+P\) per area if the field is to stay at \(E\). The transformation from nonpolar to polar therefore draws the charge
\[
\Delta Q=PA
\]
from the source, which does the work
\[
V\,\Delta Q=(Et)(PA)=PE\,(At).
\]

The macroscopic field energy, \(\tfrac12\varepsilon_0E^2\) per volume, has not changed. The free energy of film and source together has therefore changed by the zero-field free-energy difference of the two forms, minus the energy the source has given up. If the film contains \(N\) formula units of volume \(v\) each, then \(At=Nv\), and division by \(N\) gives
\[
\Delta g(E)=\Delta g(0)-PEv .
\tag{1}
\]

Here \(\Delta g=g_{\rm polar}-g_{\rm nonpolar}\) is taken per formula unit, so a negative shift favours the polar form. The polarization \(P\) is defined as the charge per area that passes through the circuit when the film transforms at zero field.

There is no factor \(\tfrac12\) in equation (1). That factor belongs to dipoles which the field itself creates, because creating them costs energy. The dipoles here exist at zero field, and their cost is already part of \(\Delta g(0)\).

### Size for hafnia

Take a field of 1 MV/cm, or \(10^8\) V/m, and \(P=0.5\) C/m². The energy density is
\[
PE=0.5\times10^{8}=5\times10^{7}\ \text{J/m}^3 .
\]

The polar orthorhombic cell holds four HfO₂ units. With rough edges of 0.52, 0.50 and 0.51 nm,
\[
v=\frac{0.52\times0.50\times0.51}{4}=0.03315\ \text{nm}^3 ,
\]
\[
PEv=(5\times10^{7})(3.315\times10^{-29})=1.66\times10^{-21}\ \text{J}=10.35\ \text{meV}.
\]

The same number can be seen in units suited to the atomic scale. Each formula unit carries a dipole \(Pv\) of 1.035 e·Å, and the field is 0.010 V/Å. Their product is about 0.010 eV. The estimate is thus 10 meV per formula unit; the further digits are kept so that small corrections can be compared with it.

## 2. Why the macroscopic field is the right one

Inside a crystal the electric field varies strongly between the ions, and one may ask whether some local field should replace \(E\). A model with charges in sheets parallel to the plates settles the question for fixed charges.

Let \(\rho(z)\) be the charge density of the film, neutral overall, with \(z=0\) at the positive plate. Write the microscopic field as
\[
e(z)=E+\eta(z),\qquad \int_0^t\eta\,dz=0 .
\]

Gauss's law, \(\varepsilon_0\,de/dz=\rho\), fixes \(e\) up to a constant, and the voltage fixes that constant. Hence \(\eta\) depends on the positions of the charges but not on \(V\). The field energy per area is
\[
\frac{\varepsilon_0}{2}\int_0^t(E+\eta)^2dz
=\frac{\varepsilon_0}{2}E^2t+\frac{\varepsilon_0}{2}\int_0^t\eta^2dz ,
\]
because the cross term \(\varepsilon_0E\int\eta\,dz\) vanishes.

The plate charge per area is \(\varepsilon_0e(0)=\varepsilon_0E+\varepsilon_0\eta(0)\). To find \(\eta(0)\), let \(S(z)=\int_0^z\rho\,dz'\), so that \(\varepsilon_0\eta(z)=\varepsilon_0\eta(0)+S(z)\). The mean of \(\eta\) is zero, and \(S(t)=0\) by neutrality. Integration by parts then gives
\[
\varepsilon_0\eta(0)=-\frac1t\int_0^tS\,dz=\frac1t\int_0^tz\rho\,dz=P ,
\]
which is the dipole moment per volume. Subtracting \(V=Et\) times the plate charge from the field energy, we find
\[
\frac{\Omega}{A}=\frac{\varepsilon_0}{2}\int_0^t\eta^2dz-\frac{\varepsilon_0}{2}E^2t-PEt .
\]

The first term is independent of the voltage and belongs to \(\Delta g(0)\). The second is common to both forms. The third is the shift of equation (1), with the macroscopic field and no local-field factor.

This was tested with explicit sheets in a film 10.2 nm thick, which is 20 cells of 0.51 nm. Each cell held one positive and one negative sheet, displaced relative to each other so that the dipole density was 0.5 C/m². In the nonpolar form the displacements alternated in sign. Summing the field energy and the plate charge directly gave a shift of −10.35 meV, and +10.35 meV with the field reversed.

The reversal shows the role of direction. For an angle \(\theta\) between field and polarization the shift is \(-PEv\cos\theta\), and the two opposite orientations of the polar phase differ by \(2PEv\), or 20.7 meV.

## 3. The first correction: induced polarization

Real phases respond to the field. Let \(f(p)\) be the free energy per volume of one phase at polarization \(p\), with the macroscopic field energy taken out. Temperature and cell shape are held fixed. To allow the phases different volumes, keep the plate spacing fixed and let the film cover a variable part of the plate area, the rest of the gap being empty. The field is \(E\) everywhere, and
\[
\frac{\Omega}{\text{volume}}
=\frac{\varepsilon_0E^2}{2}+f(p)-E(\varepsilon_0E+p)
=-\frac{\varepsilon_0E^2}{2}+f(p)-Ep .
\]

The term \(-\varepsilon_0E^2/2\) holds for filled and empty space alike, so it drops out of the comparison. What remains for each formula unit is
\[
g(E)=v\,\min_p\,[\,f(p)-Ep\,].
\tag{2}
\]

Let the phase have polarization \(p_0\) at zero field, so that \(f'(p_0)=0\). Put \(p=p_0+\delta\) and expand:
\[
f(p)-Ep=f(p_0)-Ep_0+\frac{\kappa}{2}\delta^2+\frac{f_3}{6}\delta^3-E\delta+\dots,
\]
where \(\kappa=f''(p_0)\) and \(f_3=f'''(p_0)\).

To lowest order the minimum lies where \(\kappa\delta=E\). Since the linear response is by definition \(\delta=\varepsilon_0\chi E\), we have \(\kappa=1/(\varepsilon_0\chi)\). Inserting this \(\delta\),
\[
\frac{\kappa}{2}\delta^2-E\delta
=\frac{\varepsilon_0\chi E^2}{2}-\varepsilon_0\chi E^2
=-\frac{\varepsilon_0\chi E^2}{2}.
\]

Here the factor \(\tfrac12\) appears: half of what the field gives is spent on creating the induced dipole. The error in \(\delta\) is of order \(E^2\), and near a minimum it changes the energy by its square, of order \(E^4\). The term in \(E^3\) can therefore be found with the same \(\delta\):
\[
\frac{g(E)}{v}=f(p_0)-p_0E-\frac{\varepsilon_0\chi E^2}{2}
+\frac{f_3}{6}(\varepsilon_0\chi E)^3+O(E^4).
\tag{3}
\]

For the polar phase \(p_0=P\), and for the nonpolar one \(p_0=0\). Subtracting,
\[
\Delta g(E)=\Delta g(0)-PEv_p-\frac{\varepsilon_0E^2}{2}
(\chi_pv_p-\chi_nv_n)+O(E^3).
\tag{4}
\]

The leading term contains the volume of the polar phase alone. It is the same whichever nonpolar polymorph is the competitor. The competitor enters the field dependence first through \(\chi_nv_n\).

Take rough relative permittivities of 30 and 20, so that \(\chi_p=29\) and \(\chi_n=19\), and a nonpolar volume of 0.0345 nm³. Then
\[
\chi_pv_p-\chi_nv_n=29(0.03315)-19(0.0345)=0.306\ \text{nm}^3 ,
\]
and multiplication by \(\varepsilon_0E^2/2=4.43\times10^4\) J/m³ gives a further gain of 0.085 meV. This is 0.8% of the leading term. It is small for two reasons: the induced polarization \(\varepsilon_0\chi_pE\) is about 0.026 C/m², a twentieth of \(P\), and the responses of the two phases largely cancel. The sign depends on the competitor: one with a permittivity of 40 and a volume of 0.0335 nm³ turns the term into a loss of about 0.1 meV. The value also depends on the geometry. If the area and voltage are fixed and the thickness changes, the term becomes \(\tfrac12\varepsilon_0E^2(\varepsilon_pv_p-\varepsilon_nv_p^2/v_n)\), with \(\varepsilon=1+\chi\) and \(E\) the field in the polar form, which gives 0.099 meV.

## 4. How far the first correction can be trusted

That cancellation has a price. The nonpolar phase offsets about two thirds of the polar phase's quadratic term, but the cubic terms need not cancel in the same way. A definite free energy shows what happens. Take
\[
f(p)=\frac{\alpha}{2}p^2-\frac{\beta}{4}p^4+\frac{\gamma}{6}p^6 ,
\]
with minima at \(p=0\) and \(p=\pm P\). The curvature at zero is \(\alpha=1/(\varepsilon_0\chi_n)\). At \(P\) we require
\[
f'(P)=0:\quad \alpha-\beta P^2+\gamma P^4=0,
\]
\[
f''(P)=\kappa:\quad \alpha-3\beta P^2+5\gamma P^4=\kappa .
\]

Inserting \(\beta P^2=\alpha+\gamma P^4\) into the second condition gives \(-2\alpha+2\gamma P^4=\kappa\), hence
\[
\gamma P^4=\alpha+\frac{\kappa}{2},\qquad
\beta P^2=2\alpha+\frac{\kappa}{2}.
\]

The third derivative at \(P\) follows:
\[
f_3=\frac{-6\beta P^2+20\gamma P^4}{P}
=\frac{-12\alpha-3\kappa+20\alpha+10\kappa}{P}
=\frac{8\alpha+7\kappa}{P}.
\]

At \(p=0\) the third derivative vanishes by symmetry. In the polar phase, the ratio of the cubic term in (3) to the magnitude of the quadratic term is
\[
r=\frac{f_3}{3}(\varepsilon_0\chi_p)^2E
=\frac{\varepsilon_0\chi_pE}{3P}\left(8\frac{\chi_p}{\chi_n}+7\right).
\]

At 1 MV/cm this is \((0.0514/3)(12.2+7)\approx0.33\). What matters in (4), however, is the difference of the quadratic terms. For equal volumes, which this model assumes, the cubic term is a fraction
\[
r\,\frac{\chi_p}{\chi_p-\chi_n}\approx0.33\times2.9\approx0.95
\]
of that difference, and of opposite sign. The first correction is therefore nearly cancelled by the second at this field. Further terms do not settle what is left. The polar well of this polynomial is shallow, with a barrier of only about 0.5 meV per formula unit, and it disappears at a reversed field of about 0.56 MV/cm. The series (3) does not converge beyond that magnitude, so at 1 MV/cm the minimum has to be found directly.

Numerical minimization of (2), with the volume 0.03315 nm³ for both wells, confirms this. The shift at 1 MV/cm is −10.38 meV, and the remainder beyond the leading term, taken before rounding, is about −0.04 meV, while the quadratic term alone would give −0.09 meV. At 0.01 MV/cm the predicted fraction is a hundred times smaller, and the remainder should be \(1-0.0095\approx0.99\) of the quadratic formula. The computed ratio is 0.991.

Two conclusions follow for this model. The leading term is good to better than 1% at 1 MV/cm along the polarization. The first correction gives the scale of the error there, but its value becomes accurate at much weaker fields. The near cancellation belongs to this polynomial and is not a property of hafnia. A quartic double well with the same \(P\) and \(\chi_p\) has \(f_3=3\kappa/P\), so that \(r=\varepsilon_0\chi_pE/P\approx0.05\), and the cubic term is only about 0.15 of the quadratic difference at 1 MV/cm. The zero-field gap of the model, 42.9 meV, follows from its three parameters and was not fitted to hafnia; it cancels from the shift.

## 5. A second limit: an interfacial layer

So far \(E\) has been the field in the film. In a capacitor one sets the voltage. Let a nonpolar layer of thickness \(t_i\) and permittivity \(\varepsilon_i\) lie in series with the film, whose thickness is \(t_f\) and whose background permittivity \(\varepsilon_f\) is held equal in both forms. With no free charge at their interface,
\[
t_fE_f+t_iE_i=V,\qquad
\varepsilon_0\varepsilon_fE_f+p=\varepsilon_0\varepsilon_iE_i=D .
\]

Here \(p\) denotes the part of the polarization that is not induced. Eliminating \(E_i\) gives
\[
E_f(p)=\frac{V-p\,t_i/(\varepsilon_0\varepsilon_i)}
{t_f+\varepsilon_ft_i/\varepsilon_i}.
\tag{5}
\]

The field in the film falls as the polarization grows. To find the energy gained when the whole film transforms, write the electrostatic part per area,
\[
\frac{\Omega}{A}=\frac{\varepsilon_0\varepsilon_f}{2}E_f^2t_f
+\frac{\varepsilon_0\varepsilon_i}{2}E_i^2t_i-VD ,
\]
and change \(p\) by \(dp\). Since \(\varepsilon_0\varepsilon_f\,dE_f=dD-dp\) and \(\varepsilon_0\varepsilon_i\,dE_i=dD\),
\[
\frac{d\Omega}{A}=t_fE_f(dD-dp)+t_iE_i\,dD-V\,dD=-t_fE_f\,dp ,
\]
because the terms in \(dD\) add up to zero. Equation (5) is linear in \(p\), so the integral from 0 to \(P\) is \(P\) times the mean of the end values:
\[
\text{gain per formula unit}=Pv\,\frac{E_f(0)+E_f(P)}{2}.
\tag{6}
\]

For a thin layer, expansion to first order in \(t_i\) gives
\[
\text{gain}\approx\frac{PVv}{t_f}\left[1-\frac{\varepsilon_ft_i}{\varepsilon_it_f}
-\frac{Pt_i}{2\varepsilon_0\varepsilon_iV}\right].
\]

The first correction is a plain division of voltage. The second comes from the polarization itself. Both vanish as the film is made thicker at fixed \(V/t_f\) and fixed \(t_i\), and the result of Section 1 returns.

For a 10.2 nm film at 1.02 V and a layer of 0.5 nm, both with permittivity 30, the polarization term is not small. The voltage \(Pt_i/(\varepsilon_0\varepsilon_i)\) is 0.94 V, almost the whole bias. The film field falls from 0.953 MV/cm before the transformation to 0.074 MV/cm after it, and the gain is
\[
10.35\times\frac{0.953+0.074}{2}=5.31\ \text{meV}.
\]

Evaluating \(\Omega\) directly from the two field equations reproduced this value. It can be read as two parts. The bias contributes \(PvE_f(0)=9.86\) meV, close to the result without a layer. The layer adds a depolarization penalty of 4.55 meV that is present at zero bias too. In this ideal model, 2.01 V would give the full 1 MV/cm in the polarized film.

These figures describe an ideal limit, not a working capacitor. After the transformation the field in the layer, \(D/(\varepsilon_0\varepsilon_i)\), is about 19 MV/cm at 1.02 V. That is far above the rough breakdown field of 4 MV/cm used for hafnia in Section 7. In a real stack one would expect charge to leak through the layer and screen the polarization, or the film to polarize only in part, before such a field was reached.

Free charge trapped at the interface changes this result. If it compensates the bound charge of the film there, \(p\) in the numerator of (5) is reduced by the compensated amount, and the field recovers. The figures above are for no such charge.

## 6. The estimate beside real films

The numbers belong to the regime of hafnia memory capacitors: films near 10 nm, fields near 1 MV/cm, use near 300 K. The polarization of 50 uC/cm² is typical of calculations for an aligned single crystal. Polycrystalline films commonly show a remanent value of very roughly 20 uC/cm², so the value used here is high as a film average. One assumption that such films often fail to meet is alignment. If the polar axes are randomly oriented and each grain takes the favourable sense, the mean of \(|\cos\theta|\) is
\[
\int_0^{\pi/2}\cos\theta\sin\theta\,d\theta=\frac12 ,
\]
and, with the same field \(E\) in every grain, the average gain drops to 5.2 meV. In the ideal limit of Section 5, the unscreened layer with permittivity 30 lowers the gain by a similar amount, and by equations (5) and (6) a layer with permittivity 10 turns it into a loss of 3.5 meV; in a real film, screening charge or incomplete polarization would change these values. The orientational average of one half assumes a single possible polar axis in each grain. If the parent phase lets a grain choose the best of two or three perpendicular axes, the mean is 0.71 or 0.83, and the gain is 7.3 or 8.6 meV.

Two further effects, of temperature and of piezoelectric strain, are smaller. If 0.5 C/m² is the value at 0 K and falls at a constant rate of a rough 50 uC/(m² K), the loss at 300 K is 0.015 C/m², which lowers the gain by 0.31 meV. The rate must vanish towards 0 K, so this is a high estimate if the rate is a room-temperature value and falls steadily on cooling. A piezoelectric strain \(dE\), with a coefficient \(d\) of 5 pm/V, is \(5\times10^{-4}\). In a free film with stiffness \(C\) the energy \(\tfrac12Cs^2-CdE\,s\) is least at the strain \(s=dE\), where it equals \(-\tfrac12C(dE)^2\). For 300 GPa this is 0.008 meV per formula unit.

## 7. What 10 meV does and does not decide

A shift is not yet stability. Calculations place the polar phase above monoclinic hafnia by a rough 80 meV per formula unit. A field of 1 MV/cm leaves about 70 meV of that. If the linear law is extended, the field that would offset the penalty is
\[
E^*=\frac{80}{10.35}\times1\ \text{MV/cm}\approx7.7\ \text{MV/cm},
\]
above a rough breakdown field of 4 MV/cm, at which the gain is 41 meV. With these values the field alone does not make the polar phase the stable one. Where surfaces, strain or dopants have already brought the polar phase to less than about 10 meV above its nonpolar competitor, the same field, acting along the polarization, can reverse their order.

The thermal energy \(kT\) at 300 K is 25.9 meV, more than twice the shift. That does not make the shift negligible, because formula units in a grain do not choose their phase independently. A spherical grain 5 nm across contains about 1970 of them. If it transforms as a whole and the applied field inside it is \(E\), the field changes the free-energy difference by
\[
1970\times10.35\ \text{meV}\approx20\ \text{eV},
\]
which is hundreds of times \(kT\). The relevant comparison is therefore between 10 meV and the other contributions to \(\Delta g\) per formula unit. For a single polar grain in nonpolar surroundings these include a depolarization energy. For a sphere with the same permittivity \(\varepsilon\) inside and outside, far from the electrodes and with no screening charge, it is \(P^2v/(6\varepsilon_0\varepsilon)\), or about 32 meV per formula unit at \(\varepsilon=30\). This exceeds the gain. The field still lowers the energy of such a grain by \(PEv\) per formula unit, but without screening charge or polar neighbours this does not make up for the depolarization energy. The figure depends on shape and position. The image charges in the plates lower it to about 30 meV at the centre of a 10.2 nm gap, and for a spheroid four times as long along the polarization as it is wide it is about 7 meV, below the gain. Whether the grain transforms in the available time depends on the barrier between the phases, which this equilibrium estimate does not contain.

The numerical output below lists the inputs and results.

## Numbers as computed

```
Polarization: 50.0 uC/cm2
Field in film: 1.00 MV/cm
Cell edge a: 0.52 nm
Cell edge b: 0.50 nm
Cell edge c (polar axis): 0.51 nm
Volume per HfO2, polar: 0.03315 nm3
Volume per HfO2, nonpolar: 0.03450 nm3
Energy density P*E: 5.000e+07 J/m3
Gain P*E*v: 1.6575e-21 J per HfO2
Gain P*E*v: 10.35 meV per HfO2
Dipole P*v: 1.035 e*angstrom
Field: 0.010 V/angstrom
Shift from charged sheets: -10.35 meV per HfO2
Same, field reversed: 10.35 meV per HfO2
Up-down difference: 20.69 meV per HfO2
Triple-well zero-field gap: 42.9 meV per HfO2
Triple-well shift at E: -10.38 meV per HfO2
Weak-field remainder/formula: 0.991 (ratio)
Permittivity, polar: 30 (relative)
Permittivity, nonpolar: 20 (relative)
Extra dielectric gain: 0.085 meV per HfO2
Piezoelectric coefficient: 5.0 pm/V
Stiffness: 300 GPa
Piezoelectric strain energy: 0.0078 meV per HfO2
Pyroelectric loss rate: 50 uC/(m2 K)
Loss of gain, 0 K to use: 0.310 meV per HfO2
Mean |cos| of random axes: 0.500 (number)
Gain, random axes: 5.17 meV per HfO2
Film thickness: 10.2 nm
Bias without layer: 1.02 V
Layer thickness: 0.5 nm
Layer permittivity: 30 (relative)
Film field before, with layer: 0.953 MV/cm
Film field after, with layer: 0.074 MV/cm
Whole-film gain, with layer: 5.31 meV per HfO2
Bias for full field, with layer: 2.01 V
Rough zero-field penalty: 80 meV per HfO2
Penalty left at E: 69.7 meV per HfO2
Field to offset penalty: 7.7 MV/cm
Rough breakdown field: 4.0 MV/cm
Gain at breakdown: 41.4 meV per HfO2
Temperature: 300 K
Thermal energy kT: 25.9 meV
Grain diameter: 5.0 nm
HfO2 units in grain: 1974 (number)
Gain of whole grain: 20.4 eV
```
